Appendix. Magnetoconductivity of a single isotropic band with constant relaxation time

Conventions and premises

Carriers of charge q and effective mass m > 0 occupy one isotropic parabolic band. For electrons q = −e and for holes q = +e, with e > 0. The carrier energy, counted from the band edge, is ε = mv²/2, the wavevector is k = mv/ħ, and each k holds two spin states. SI units are used throughout.

The crystal is homogeneous and has a uniform temperature and carrier density. The electric field E is uniform. The magnetic field is constant and points along z, B = (0, 0, B), where B may have either sign. In equilibrium the occupation is the Fermi–Dirac function f0(ε), and f0′ denotes df0/dε. Collisions return the occupation f to f0 at the rate 1/τ, with one τ for all carriers. The response is taken to first order in E and to all orders in B. The motion is semiclassical, so the quantisation of orbits is left out.

The tensors are defined by j_i = Σ_k σ_ik E_k and E_i = Σ_k ρ_ik j_k. With the current along x and j_y = 0, the Hall coefficient is R_H = E_y/(j_x B) and the Hall angle θ_H is given by tan θ_H = E_y/E_x. Two abbreviations recur:

σ0 = nq²τ/m, β = qBτ/m,

where n is the carrier density. The sign of β is the sign of qB.


Problem 1. The linearised Boltzmann equation

Write f = f0 + g, where g is of first order in E. Find the equation for g, and show that the magnetic field alone drives no current.

Solution. The force q(E + v×B) changes the velocity at the rate (q/m)(E + v×B). In a uniform system the Boltzmann equation therefore reads

∂f/∂t + (q/m)(E + v×B)·∇_v f = −(f − f0)/τ.

Since f0 depends on v through ε, its gradient is ∇_v f0 = mv f0′. The magnetic force acting on f0 gives (q/m)(v×B)·mv f0′, which vanishes because v×B is perpendicular to v. With E = 0 the choice g = 0 then solves the equation, and f0, being even in v, carries no current.

The electric force acting on f0 gives q f0′ E·v. The electric force acting on g is of second order in E and is dropped. What remains is

∂g/∂t + (q/m)(v×B)·∇_v g + g/τ = −q f0′ E·v. (1)

The magnetic field has survived in the term that acts on g. It turns a deviation that the electric field has produced.


Problem 2. The deviation is a rigid shift

Show that equation (1) is solved by g = −f0′ m v·u, where u does not depend on v, and find the equation of motion of u. Show that the steady solution is unique.

Solution. To first order in u the trial form is the equilibrium distribution displaced by u in velocity space, because f0 taken at v − u equals f0 − u·∇_v f0 = f0 − f0′ m v·u.

The gradient of g has two parts. One comes from differentiating f0′ and is parallel to v, so its product with v×B vanishes. The other is −f0′ m u. Hence

(q/m)(v×B)·∇_v g = −q f0′ (v×B)·u = −q f0′ v·(B×u).

Inserting this into equation (1) gives

−f0′ v·[m du/dt + q B×u + m u/τ] = −f0′ v·(qE).

This holds for every v if the vectors multiplying v agree. With −B×u = u×B the condition becomes

m du/dt = q(E + u×B) − m u/τ. (2)

No energy appears in equation (2), because neither m nor τ depends on energy. One vector u therefore serves the whole distribution.

For uniqueness, let h be the difference of two steady solutions of equation (1) for the same E. The source cancels in the difference, so along a magnetic orbit h obeys dh/dt = −h/τ and decays as exp(−t/τ). For B ≠ 0 the velocity on such an orbit returns to its starting value after one period, and a steady h must then return to its starting value as well. Both demands are met by h = 0. For B = 0 equation (1) gives h/τ = 0 directly.


Problem 3. From the shift to the current

Show that the current density is j = nqu at every temperature.

Solution. The part f0 is even in v and contributes nothing to the current. The part g is odd in v, so it leaves the density n unchanged. With D(ε) the density of states per volume, both spins included, the current is the sum of q v g over all states. Its angular part needs the average of v_i v_k over directions, which is v²/3 for i = k and zero otherwise. Since mv²/3 = 2ε/3,

j = q u ∫ D(ε) (2ε/3) (−f0′) dε,

with the integral running from 0 to ∞.

For the parabolic band D(ε) = C√ε with a constant C. Integration by parts gives

∫ ε^(3/2) (−f0′) dε = (3/2) ∫ ε^(1/2) f0 dε.

The boundary term vanishes at ε = 0 through the power of ε, and at large ε through the exponential decay of f0. The factors 2/3 and 3/2 cancel, and what is left is ∫ D f0 dε = n. Hence

j = nqu. (3)

The step used no assumption about the ratio of the chemical potential to k_BT. Equation (3) holds for a degenerate electron gas and for a dilute one alike.


Problem 4. The conductivity tensor

Solve equation (2) in the steady state and read off σ. State how its elements behave when B or q changes sign, and find where the magnitude of σ_xy is largest.

Solution. With du/dt = 0 equation (2) becomes u = (qτ/m)(E + u×B). For B along z the cross product is u×B = (u_y B, −u_x B, 0), so

u_x = (qτ/m)E_x + βu_y,
u_y = (qτ/m)E_y − βu_x,
u_z = (qτ/m)E_z.

Insert the second line into the first, and the first into the second:

(1 + β²)u_x = (qτ/m)(E_x + βE_y),
(1 + β²)u_y = (qτ/m)(E_y − βE_x).

Multiplication by nq turns u into j and the prefactor qτ/m into σ0. The elements are

σ_xx = σ_yy = σ0/(1 + β²),
σ_xy = −σ_yx = σ0β/(1 + β²), (4)
σ_zz = σ0,

and the remaining four are zero.

At fixed n, m and τ the diagonal elements are even in β and do not change when B or q is reversed. The element σ_xy is odd in β and changes sign with either. Reversing both restores it.

The derivative of β/(1 + β²) with respect to β is (1 − β²)/(1 + β²)². It vanishes at |β| = 1, being positive for smaller |β| and negative for larger |β|. The magnitude of σ_xy thus has its maximum at |β| = 1, where it equals σ0/2. There σ_xx has also fallen to σ0/2.


Problem 5. The same tensor from the memory of past fields

Derive equation (4) again by adding up the response to a sequence of short field pulses.

Solution. A field pulse of duration dt changes u by (q/m)E dt. After the pulse u follows equation (2) without E. Combine the transverse components into w = u_x + iu_y and set ω = qB/m. From du_x/dt = ωu_y − u_x/τ and du_y/dt = −ωu_x − u_y/τ it follows that

dw/dt = −(iω + 1/τ)w.

A time t after the pulse, w has turned by the angle −ωt and shrunk by the factor exp(−t/τ). A constant field is a succession of equal pulses. Their sum is

w = (q/m)(E_x + iE_y) ∫ exp[−(1/τ + iω)t] dt,

with t running from 0 to ∞. The integral equals τ/(1 + iβ), since ωτ = β. Multiplication by nq gives

j_x + ij_y = σ0(E_x + iE_y)/(1 + iβ). (5)

Writing 1/(1 + iβ) as (1 − iβ)/(1 + β²) and separating real and imaginary parts reproduces the transverse part of equation (4). With s = t/τ the two elements are

σ_xx = σ0 ∫ exp(−s) cos(βs) ds,
σ_xy = σ0 ∫ exp(−s) sin(βs) ds.

The field reduces σ_xx because older contributions to the drift have turned away from the direction in which they were created. The angle turned during one relaxation time is |β| in radians.


Problem 6. Resistivity, Hall coefficient and Hall angle

Invert the tensor of equation (4), and find ρ_xx, R_H and tan θ_H.

Solution. The z direction is decoupled, so ρ_zz = 1/σ0. The transverse block has the rows (σ_xx, σ_xy) and (−σ_xy, σ_xx). Its determinant is

σ_xx² + σ_xy² = σ0²(1 + β²)/(1 + β²)² = σ0²/(1 + β²).

The inverse has the elements

ρ_xx = ρ_yy = σ_xx/(σ_xx² + σ_xy²) = 1/σ0,
ρ_yx = −ρ_xy = σ_xy/(σ_xx² + σ_xy²) = β/σ0. (6)

The factor 1 + β² has cancelled in each of them. The longitudinal resistivity ρ_xx does not depend on B, although σ_xx does.

With j_y = 0 the transverse field is E_y = ρ_yx j_x. Since β/σ0 = (qBτ/m)·m/(nq²τ) = B/(nq), the relaxation time and the mass drop out, and

R_H = 1/(nq), tan θ_H = ρ_yx/ρ_xx = β. (7)

Equation (2) shows why. When u_y = 0, its steady y component reads 0 = q(E_y − u_x B). The transverse field E_y = u_x B balances the magnetic force on the drift, and the x component is then u_x = (qτ/m)E_x, as it is without a magnetic field.


Problem 7. The role of the transverse boundary condition

Let the transverse field be held at zero, E_y = 0, so that a transverse current can flow. Find the ratio E_x/j_x and the heat produced per volume, and compare both with the case j_y = 0. Take E_z = 0.

Solution. With E_y = 0 equation (4) gives j_x = σ_xx E_x and j_y = −σ_xy E_x. Therefore

E_x/j_x = (1 + β²)/σ0, j_y/j_x = −β. (8)

The ratio E_x/j_x now grows with the square of B, whereas for j_y = 0 it stays at 1/σ0. The material tensor is the same in both cases. What differs is the quantity held at zero.

The heat produced per volume is j·E = σ_xx E_x². The squared current density is j_x² + j_y² = (σ_xx² + σ_xy²)E_x² = σ0σ_xx E_x². Hence j·E = |j|²/σ0. For j_y = 0 the heat is j_x E_x = j_x²/σ0, which is the same law. At equal magnitude of the current density the heating is the same for both boundary conditions and does not depend on B.


Problem 8. What one common relaxation time contributes

Replace the single group of carriers by two independent groups with equal q and m, with densities n1 and n2 and relaxation times τ1 and τ2. Each group obeys equations (2) and (3) with its own relaxation time. Find ρ_xx, and the Hall coefficient in the limit B → 0.

Solution. Let s1 and s2 be the conductivities of the groups at B = 0, s_i = n_i q²τ_i/m, and let β_i = qBτ_i/m. The currents add, so equation (5) becomes j_x + ij_y = S(E_x + iE_y) with

S = s1/(1 + iβ1) + s2/(1 + iβ2).

For j_y = 0 this gives E_x + iE_y = j_x/S. The real part of 1/S is ρ_xx, and its imaginary part is ρ_yx. Put s = s1 + s2 and p = s1β2 + s2β1. Then

1/S = (1 + iβ1)(1 + iβ2)/(s + ip),
ρ_xx = [(1 − β1β2)s + (β1 + β2)p]/(s² + p²).

Subtract the value 1/s at B = 0. The numerator over the common denominator s(s² + p²) is −(p − β1s)(p − β2s). Its factors are p − β1s = s1(β2 − β1) and p − β2s = s2(β1 − β2), so

ρ_xx − 1/s = s1s2(β1 − β2)²/[s(s² + p²)]. (9)

The right side is zero for τ1 = τ2. It is positive when the relaxation times differ and B ≠ 0. The constancy of ρ_xx in equation (6) thus rests on the common relaxation time.

The imaginary part of 1/S is [(β1 + β2)s − (1 − β1β2)p]/(s² + p²). To first order in B it equals (s1β1 + s2β2)/s², and division by B gives

R_H = (n1τ1² + n2τ2²)/[q(n1τ1 + n2τ2)²] for B → 0. (10)

With n = n1 + n2 this is r/(nq), where r = n(n1τ1² + n2τ2²)/(n1τ1 + n2τ2)². The numerator of r exceeds its denominator by n1n2(τ1 − τ2)². Hence r = 1 for equal relaxation times and r > 1 for unequal ones.


Problem 9. A doped semiconductor film at 4 K in 1 T

A model n-type semiconductor film has the assumed electron density n = 10¹⁸ cm⁻³, the assumed effective mass m = 0.07 m_e, where m_e is the free-electron mass, and the assumed relaxation time τ = 0.2 ps. It is shaped into a Hall bar of length L = 0.2 mm along x, width w = 0.05 mm along y and thickness t = 500 nm along z. A current I = 0.1 mA flows in the +x direction, and B = 1 T points along +z. The current density is taken as uniform, and the surfaces add no scattering.

(a) Compare the energy scales of the model.
(b) Find the conductivity and resistivity tensors at half the field, at the full field and at twice the field.
(c) Find the voltages along and across the bar, and recover n and β from them.
(d) Find how E_x/j_x changes when the transverse field is held at zero.
(e) Find what happens to ρ_xx if half of the electrons have the relaxation time τ/2 and the other half 3τ/2.

Solution.

(a) At zero field and zero temperature the states are filled up to k_F = (3π²n)^(1/3). The Fermi energy is E_F = ħ²k_F²/(2m) = 52.1 meV. The thermal energy k_BT at 4 K is 0.345 meV, less than a hundredth of E_F, so the model electron gas is degenerate. The spacing of the orbital levels, ħ|qB|/m, is 1.65 meV, less than a twentieth of E_F. By Problem 3 the relation j = nqu holds at every temperature, so with n and τ assumed the temperature does not enter the tensors.

(b) For electrons q = −e. At 1 T this gives β = qBτ/m = −0.503. The conductivity without field is σ0 = ne²τ/m = 805 S/cm, and it remains the value of σ_zz in the field. Equations (4) and (6) give the following table, with σ in S/cm and ρ in mΩ cm.

B (T) | β | σ_xx | σ_xy | ρ_xx | ρ_yx
0.5 | −0.251 | 757 | −190 | 1.24 | −0.312
1.0 | −0.503 | 643 | −323 | 1.24 | −0.624
2.0 | −1.01 | 401 | −403 | 1.24 | −1.25

The conductivity σ_xx falls from row to row. The resistivity ρ_xx stays the same, and ρ_yx is proportional to B. The Hall coefficient is R_H = −1/(ne) = −6.24 cm³/C, and the Hall angle at 1 T is θ_H = arctan β = -26.7 degrees.

(c) The current density is j_x = I/(wt) = 400 A/cm². Define V_x = E_x L and V_y = E_y w. Then

V_x = ρ_xx j_x L = 9.94 mV,
V_y = ρ_yx j_x w = −1.25 mV.

The sign of V_y follows from the forces. Electrons drift along −x with u_x = j_x/(nq) = −25.0 m/s, and the magnetic force pushes them towards −y. The charge that gathers there produces a field E_y along −y, and E_y = u_x B balances the magnetic force.

The linear response requires a small displacement of the distribution. At the Fermi surface the energy m v_F|u_x|, with v_F = ħk_F/m, is 0.00508 meV. This is less than a fiftieth of k_BT.

The voltages give back the model parameters through n = IB/(qtV_y) = 1.00 × 10¹⁸ cm⁻³ and β = V_y L/(V_x w) = −0.503. The negative sign of V_y identifies the carriers as electrons.

(d) By equation (8) the ratio E_x/j_x is larger than 1/σ0 by the fraction β², which is 25.3 per cent at 1 T. In the Hall bar with j_y = 0 the change is zero.

(e) The two groups have s1 = σ0/4 and s2 = 3σ0/4, so the conductivity at zero field is still σ0. Equation (9) with β1 = β/2 and β2 = 3β/2 gives a rise of ρ_xx by 4.15 per cent at 1 T. By equation (10) the magnitude of the Hall coefficient for B → 0 is 1.25 times 1/(ne). With one common relaxation time the rise is zero and the factor is 1. Under the premises of Problems 1 to 6 the model film therefore has ρ_xx = 1/σ0 independent of B, R_H = 1/(nq) and tan θ_H = β.